# Shuttle factor and charge limit of a Li–S cell: limits and scaling

## 1. Model and conventions

- $S_H$: mass of sulfur in the upper-plateau (charged) state; $S_{tot}$: total sulfur mass; $s=S_H/S_{tot}$.
- $I>0$ is the magnitude of the current, on charge and on discharge. $k_s$ is the first-order shuttle constant.
- Plateau reaction: $\mathrm{S_8}+4e^-\to 2\,\mathrm{S_4^{2-}}$, half an electron per S atom. Hence $q_H=q_e/(2m_S)$, with $q_e$ the elementary charge and $m_S$ the atomic mass.
- Plateau capacity: $Q_0=q_HS_{tot}$.

Charge balance on charge, from $s=0$:
$$\frac{dS_H}{dt}=\frac{I}{q_H}-k_sS_H .$$

Heat balance: each unit of shuttled charge releases the energy $V$ (constant plateau voltage). All other heat sources are set to zero. With heat capacity $C$, heat-loss conductance $G$ and ambient temperature $T_a$,
$$C\frac{dT}{dt}=Vk_s(T)\,q_HS_H-G(T-T_a),\qquad k_s(T)=k_a\exp\!\left[\frac{E_a}{k_B}\left(\frac1{T_a}-\frac1T\right)\right].$$
The cell starts at $T_a$.

## 2. Dimensional analysis

The eight parameters $I,k_a,Q_0,V,G,C,T_a,E_a/k_B$ span four independent dimensions (charge, time, energy, temperature). Four groups remain. Define three currents:
$$I_0=k_aQ_0,\qquad I_T=\frac{Gk_BT_a^2}{E_aV},\qquad I_C=\frac{GQ_0}{C}.$$
The groups are
$$f=\frac{I_0}{I},\quad B=\frac{I}{I_T},\quad \lambda=\frac{I}{I_C},\quad \varepsilon=\frac{k_BT_a}{E_a}.$$
With $u=It/Q_0$ and $\theta=E_a(T-T_a)/(k_BT_a^2)$,
$$\frac{ds}{du}=1-f\,e^{\theta/(1+\varepsilon\theta)}s,\qquad \lambda\frac{d\theta}{du}=Bf\,e^{\theta/(1+\varepsilon\theta)}s-\theta .$$
Below, $\varepsilon\to0$ unless $\varepsilon$ is written.

## 3. Isothermal limit, $B\to0$

Here $k_s=k_a$ and $s=(1-e^{-fu})/f$. Setting $s=1$ requires $f<1$ and gives
$$Q_{ch}=-\frac{I}{k_s}\ln(1-f).$$
On discharge $ds/du=-1-fs$. Starting from $s=1$,
$$Q_{dis}=\frac{I}{k_s}\ln(1+f),\qquad \eta=\frac{\ln(1+f)}{-\ln(1-f)}$$
at equal currents.

**Small $f$.** Expanding the logarithms:
$$\frac{Q_{ch}}{Q_0}=1+\frac f2+\frac{f^2}{3}+\dots,\qquad \eta=1-f+\frac{f^2}{2}+\dots$$

**$f\to1^-$.** With $\delta=1-f$, $\ln(2-\delta)=\ln2-\delta/2+\dots$, so
$$\eta=\frac{\ln2-\delta/2+\dots}{\ln(1/\delta)}.$$

**Crossover.** Take $\eta=1/2$ as the marker. Then $(1+f)^2(1-f)=1$, so $f^2+f-1=0$ and $f=(\sqrt5-1)/2=$ 0.618.

**$f>1$.** The state stalls at $s=1/f$, with remaining gap $e^{-fu}/f$. At $f=1$, full charge is approached but not reached in finite time. Discharge from the stall delivers $Q_{dis}=(I/k_s)\ln2$, independent of $S_{tot}$.

## 4. Weak shuttle with self-heating, $f\to0$ at fixed $B,\lambda$

To lowest order $s=u$, so $\lambda\theta'+\theta=Bfu$ and
$$\theta=Bf\left[u-\lambda(1-e^{-u/\lambda})\right].$$
The excess charge is the shuttled charge, $\int f e^\theta s\,du$. Heating adds $f\int_0^1\theta u\,du$ at order $f^2$:
$$\frac{Q_{ch}}{Q_0}=1+\frac f2+f^2\left[\frac13+B\,g(\lambda)\right]+\dots$$
$$g(\lambda)=\frac13-\frac\lambda2+\lambda^3-\lambda^2(1+\lambda)e^{-1/\lambda}.$$

| Regime | $g(\lambda)$ | Heating term $f^2Bg$, leading order |
|---|---|---|
| $\lambda\to0$, heat loss keeps up | $1/3-\lambda/2$ | $I_0^2/(3I_TI)$ |
| $\lambda\to\infty$, heat is stored | $1/(8\lambda)$ | $I_0^2I_C/(8I_TI^2)$ |

The leading asymptotes cross at $\lambda=3/8$. For $\lambda\to0$ the heating term equals the isothermal $f^2/3$ at $B=1$, that is, at $I=I_T$.

## 5. Charge limit with self-heating, $\lambda\to0$

Temperature now follows $s$. Put $a=Bf=I_0/I_T$, which does not contain $I$:
$$\theta e^{-\theta}=a\,s,\qquad \frac{ds}{du}=1-\frac{\theta}{B}.$$
The cell starts on the branch $\theta<1$, where $s$ increases with $\theta$. The left side has its maximum $1/e$ at $\theta=1$. Two cases follow.

1. **$a<1/e$.** Let $\theta_1<1$ be the smaller root of $\theta_1e^{-\theta_1}=a$. Full charge needs $B>\theta_1$:
$$I>I_{min}=I_T\theta_1=I_0e^{\theta_1}.$$
For $B\le1$ this is the condition $fe^B<1$: the shuttle factor is evaluated at the stalled-cell temperature. The temperature at full charge corresponds to $\theta_1$, independent of $I$.
2. **$a>1/e$.** No current gives full charge in this limit. For $B<1$ the state stalls at $s=e^{-B}/f<1$. For $B>1$ the branch ends at $s=1/(ea)<1$; $\theta$ then runs up until the shuttle exceeds the supply, and $s$ turns back.

**Small $a$.** $\theta_1=a+a^2+\dots$, hence $I_{min}=I_0(1+I_0/I_T+\dots)$.

**$a\to1/e$.** Expanding about $\theta=1$ gives $\theta_1\simeq1-\sqrt{2(1-ea)}$.

**Charge passed.** For $B>\theta_1$, changing variable from $s$ to $\theta$,
$$\frac{Q_{ch}}{Q_0}=\frac1f\int_0^{\theta_1}\frac{(1-\theta)e^{-\theta}}{B-\theta}\,d\theta .$$
As $B\to\theta_1^+$ at fixed $a<1/e$, the endpoint dominates and $f\to e^{-\theta_1}$. The leading term is $(1-\theta_1)\ln[1/(B-\theta_1)]$. The divergence stays logarithmic, with prefactor reduced from 1 to $1-\theta_1$.

**Finite $\varepsilon$.** At a maximum, the first-order shift comes from the explicit $\varepsilon$-dependence alone. Since $e^{-\theta/(1+\varepsilon\theta)}=e^{-\theta}(1+\varepsilon\theta^2+\dots)$, the ceiling on $a$ becomes $e^{-1}(1+\varepsilon+\dots)$.

## 6. Numbers for a model cell

Assumed parameters: $S_{tot}=$ 2 g, $k_s=$ 3 × 10⁻⁵ s⁻¹ at 298 K, $E_a=$ 0.5 eV, $V=$ 2.4 V, $G=$ 0.05 W/K, $C=$ 40 J/K. The charging current is set to 0.2 A. With $m_S=$ 32.06 amu, $q_H=$ 1505 C/g and $Q_0=$ 3010 C.

At $T_a=$ 298 K:

- $I_0=$ 90.3 mA, $I_T=$ 319 mA, $I_C=$ 3760 mA.
- $\lambda=$ 0.0532, $\varepsilon=$ 0.0514. The values below use $\lambda\to0$.
- Isothermal: $\eta=$ 0.620; $\eta=1/2$ would occur at $I=$ 146 mA.
- Minimum current: 90.3 mA isothermally, 140 mA with self-heating. Keeping the full Arrhenius exponent gives 138 mA.
- Temperature rise at full charge: 6.72 K.

Changing the ambient temperature at the same current:

| $T_a$ (K) | $f$ | $B$ | $a$ | $Q_{ch}/Q_0$, isothermal | Outcome with self-heating |
|---|---|---|---|---|---|
| 288 | 0.230 | 0.672 | 0.154 | 1.14 | full, $Q_{ch}/Q_0=$ 1.16 |
| 298 | 0.451 | 0.627 | 0.283 | 1.33 | full, $Q_{ch}/Q_0=$ 1.56 |
| 308 | 0.849 | 0.587 | 0.499 | 2.23 | stalls at $s=$ 0.654 |

In the last row $f<1$, so the isothermal criterion predicts full charge; $fe^B>1$ shows that self-heating prevents it.

The ceiling $a=1/e$ is met at $T_a=$ 302.5 K. Just above this ambient temperature, the model cell has no current that completes the plateau in the limit $\lambda\to0$, $\varepsilon\to0$.